**Thermal Matthiessen deviation from two odd trial functions**

The program tests $L_0T(W-W_i-W_{ph})=(3/\pi^2)B^2c\rho_0/[C(C+c\rho_0)]$ for impurity plus Debye-phonon scattering. Here $W$, $W_i$ and $W_{ph}$ are the total, impurity and phonon thermal resistivities, $L_0$ is the Lorenz number, $\rho_0$ is the residual resistivity, and $c=144\pi^6/175$. $B$ and $C$ are phonon matrix elements involving $h=x^3-(7\pi^2/5)x$, with $x=(E-\mu)/k_BT$. The program asserts that the closed matrix elements agree with direct quadrature of the loss-minus-gain collision integral, and that the deviation agrees with matrix inversion in the basis $x$, $x^3$. It also asserts the low-temperature law for the maximum and the ordering of the one-function, two-function and grid resistivities. For rough copper-like inputs, with the whole room-temperature phonon resistivity assigned to normal processes, the two-function deviation is largest at 11.3 K, where it is 1.68 % of $W_i+W_{ph}$. The energy-grid solution of the same model gives 7.2 % at 15.4 K, so two functions strongly underestimate the size. In real copper umklapp processes supply much of the room-temperature resistivity, so the model overstates phonon scattering at low temperature, and its temperatures and conductivities are not estimates for a real copper conductor.

## Numerical check

```python
"""
Result under test: deviation from the thermal Matthiessen rule for a metal with
impurity and phonon scattering, using the odd trial functions x and x^3.
  x = (E - mu)/(k_B T), t = T/Theta, R = q_D/k_F, z = phonon energy/(k_B T)
  J_n = integral_0^(1/t) z^n e^z/(e^z-1)^2 dz
  A, B, C = phonon matrix elements between x and h = x^3 - (7 pi^2/5) x
  rho0 = residual resistivity, c = <h^2> = 144 pi^6/175
  L0 T (W - W_imp - W_ph) = (3/pi^2) B^2 c rho0 / (C (C + c rho0))
Matrix elements are in units of the coupling resistivity K unless multiplied by it.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, zeta

pi = np.pi
R = 2 ** (1 / 3)
c = 144 * pi**6 / 175
beta = 7 * pi**2 / 5
nodes, weights = np.polynomial.legendre.leggauss(100)


def debye_integrals(t):
    top = min(1 / t, 60.0)
    z = top * (nodes + 1) / 2
    kernel = weights * top / 2 * np.exp(-z) / np.expm1(-z) ** 2
    return {n: np.sum(kernel * z**n) for n in (3, 5, 7, 9, 11)}


def elements_from(J, turn):
    """Closed forms without the factor t^3; turn = R^2 t^2."""
    A = J[5] + turn * (pi**2 * J[5] / 3 - J[7] / 6)
    B = (J[7] / 2 - 2 * pi**2 * J[5] / 5
         + turn * (2 * pi**2 * J[7] / 5 - J[9] / 20))
    C = (0.3 * J[9] + 0.6 * pi**2 * J[7] + 3.36 * pi**4 * J[5]
         + turn * (c * J[5] - 14 * pi**4 * J[7] / 25
                   + 7 * pi**2 * J[9] / 50 - J[11] / 140))
    return np.array([A, B, C])


def closed_elements(t):
    return t**3 * elements_from(debye_integrals(t), (R * t) ** 2)


# Independent road: the collision integral itself, loss minus gain, basis x, x^3.
step = 0.2
x_line = np.arange(-500, 501) * step
fermi_weight = expit(x_line) * expit(-x_line)
powers = (1, 3)
overlap = np.array([[np.sum(fermi_weight * x_line ** (i + j)) * step
                     for j in powers] for i in powers])
drive = overlap[0]


def collision_matrix(t):
    top = min(1 / t, 60.0)
    z = (top * (nodes + 1) / 2)[None, :]
    wz = (weights * top / 2)[None, :]
    x = x_line[:, None]
    bose = 1 / np.expm1(z)
    absorb = expit(-x) * expit(x + z) * bose
    emit = expit(-x) * expit(x - z) * (bose + 1)
    cosine = 1 - (R * t * z) ** 2 / 2
    M = np.zeros((2, 2))
    for j, p in enumerate(powers):
        net = (absorb * (x**p - cosine * (x + z) ** p)
               + emit * (x**p - cosine * (x - z) ** p))
        net = np.sum(wz * z**2 * net, axis=1)
        for i, r in enumerate(powers):
            M[i, j] = np.sum(x_line**r * net) * step
    return t**3 * M


def resistivity_from_matrix(P):
    """L0 T W from a scattering matrix in the basis x, x^3."""
    return (pi**2 / 3) / (drive @ np.linalg.solve(P, drive))


def direct_deviation(t, K, rho0):
    P = K * collision_matrix(t)
    separate = rho0 + resistivity_from_matrix(P)
    return resistivity_from_matrix(P + rho0 * overlap) / separate - 1


def closed_resistivities(t, K, rho0):
    """Return phonon part and deviation, both as L0 T W."""
    A, B, C = K * closed_elements(t)
    phonon = 3 / pi**2 * (A - B**2 / C)
    extra = 3 / pi**2 * B**2 * c * rho0 / (C * (C + c * rho0))
    return phonon, extra


def closed_deviation(t, K, rho0):
    phonon, extra = closed_resistivities(t, K, rho0)
    return extra / (rho0 + phonon)


# Tests of the matrix elements and of the deviation formula
assert abs(overlap[0, 1] - beta * overlap[0, 0]) < 1e-9 * overlap[0, 1]
c_direct = overlap[1, 1] - overlap[0, 1] ** 2 / overlap[0, 0]
assert abs(c_direct / c - 1) < 1e-10
for t in (0.01, 0.035, 0.1, 0.3, 1.0):
    M = collision_matrix(t)
    assert abs(M[0, 1] / M[1, 0] - 1) < 1e-8
    A, B, C = closed_elements(t)
    B_direct = M[0, 1] - beta * M[0, 0]
    C_direct = M[1, 1] - 2 * beta * M[0, 1] + beta**2 * M[0, 0]
    assert abs(M[0, 0] / A - 1) < 1e-8
    assert abs(B_direct - B) < 1e-8 * np.sqrt(A * C)
    assert abs(C_direct / C - 1) < 1e-7
    for rho0 in (0.01 * A, A, 100 * A):
        direct = direct_deviation(t, 1.0, rho0)
        assert abs(direct - closed_deviation(t, 1.0, rho0)) < 1e-9
        assert direct > -1e-10

# Low-temperature law, against direct maximization at very small rho0
J_low = {n: factorial(n) * zeta(n) for n in (5, 7, 9, 11)}
a_low, b_low, c_low = elements_from(J_low, 0.0)
w_low = 3 / pi**2 * (a_low - b_low**2 / c_low)
s_low = c_low / c
delta_low = (3 / pi**2 * b_low**2 / c_low
             / (np.sqrt(s_low) + np.sqrt(w_low)) ** 2)
ratio_low = np.sqrt(s_low * w_low)
tiny = 3e-7
found = minimize_scalar(lambda u: -direct_deviation(np.exp(u), 1.0, tiny),
                        bounds=(np.log(3e-4), np.log(1e-2)), method="bounded",
                        options={"xatol": 1e-6})
assert abs(-found.fun / delta_low - 1) < 1e-3
assert abs(np.exp(found.x) / (tiny / ratio_low) ** (1 / 3) - 1) < 2e-3

# Worked example: rough copper-like inputs. K assigns the whole phonon resistivity
# at T_room to normal processes, which makes it too large for real copper.
density = 8.5e28
Theta = 330.0
T_room = 293.0
rho_room = 15.5e-9
rho0 = 0.155e-9
kB, hbar, e, m = const.k, const.hbar, const.e, const.m_e
L0 = pi**2 * kB**2 / (3 * e**2)


def electrical_shape(t):
    return R**2 * t**5 * debye_integrals(t)[5]


K = rho_room / electrical_shape(T_room / Theta)


def best_temperature(residual):
    grid = np.geomspace(1, 1000, 400)
    values = np.array([closed_deviation(T / Theta, K, residual) for T in grid])
    k = int(np.argmax(values))
    res = minimize_scalar(lambda T: -closed_deviation(T / Theta, K, residual),
                          bounds=(grid[k - 1], grid[k + 1]), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, -res.fun, grid, values


T_star, delta_star, T_grid, delta_grid = best_temperature(rho0)
coarse = np.geomspace(1, 1000, 70)
coarse_delta = [direct_deviation(T / Theta, K, rho0) for T in coarse]
assert max(coarse_delta) <= delta_star + 1e-9
assert abs(np.log(coarse[int(np.argmax(coarse_delta))] / T_star)) < 0.11
peaks = [k for k in range(1, len(T_grid) - 1)
         if delta_grid[k] > delta_grid[k - 1] and delta_grid[k] > delta_grid[k + 1]]
B_grid = [closed_elements(T / Theta)[1] for T in T_grid]
zeros = [brentq(lambda T: closed_elements(T / Theta)[1], T_grid[k], T_grid[k + 1])
         for k in range(len(T_grid) - 1) if B_grid[k] * B_grid[k + 1] < 0]


# Whole integral equation on an energy grid, for the error of two functions
def full_resistivity(t, residual, dx=0.1, half_width=24.0):
    count = int(round(half_width / dx))
    x = np.arange(-count, count + 1) * dx
    d = x[None, :] - x[:, None]
    safe = np.where(d == 0, 1.0, d)
    rate = d**2 * expit(-x)[:, None] * expit(x)[None, :] / np.abs(np.expm1(safe))
    rate *= np.clip((1 / t - np.abs(d)) / dx + 0.5, 0, 1)
    P = np.diag(rate.sum(axis=1)) - rate * (1 - (R * t * d) ** 2 / 2)
    w = expit(x) * expit(-x)
    root = np.sqrt(w)
    P = K * t**3 * dx * P / root[:, None] / root[None, :]
    P = P + residual * np.eye(len(x))
    source = x * root
    return (pi**2 / 3) / (dx * source @ np.linalg.solve(P, source))


def full_deviation(T, dx=0.1):
    t = T / Theta
    separate = rho0 + full_resistivity(t, 0.0, dx)
    return full_resistivity(t, rho0, dx) / separate - 1


t_star = T_star / Theta
A, B, C = K * closed_elements(t_star)
phonon, extra = closed_resistivities(t_star, K, rho0)
total = rho0 + phonon + extra
full_phonon = full_resistivity(t_star, 0.0)
full_total = full_resistivity(t_star, rho0)
one_phonon = 3 / pi**2 * A
assert full_phonon < phonon < one_phonon
assert full_total < total < rho0 + one_phonon
assert abs(full_deviation(T_star, 0.2) / full_deviation(T_star) - 1) < 0.01
full_best = minimize_scalar(lambda T: -full_deviation(T), bounds=(4, 30),
                            method="bounded", options={"xatol": 1e-3})

# Sizes of neglected effects at T_star
kF = (3 * pi**2 * density) ** (1 / 3)
qD = R * kF
vF = hbar * kF / m
EF = (hbar * kF) ** 2 / (2 * m)
sound = kB * Theta / (hbar * qD)
G = K * density * e**2 / (m * qD**3)
kappa = L0 * T_star / total
kappa_lattice = (kB * sound * vF / (12 * pi**2 * G * kF**2)
                 * (qD * t_star) ** 2 * debye_integrals(t_star)[3])
thermal_ratio = kB * T_star / EF
impurity_rate = density * e**2 * rho0 / m
ee_rate = (kB * T_star) ** 2 / (hbar * EF)
gap = 2 * pi * np.sqrt(3) / (12 * pi**2) ** (1 / 3) - 2
umklapp = np.exp(-gap / R / t_star)
share, factor = 0.2, 2.0
p1 = phonon * (1 - share + share / factor)
patch = 1 / ((1 - share) / (rho0 + p1) + share / (rho0 + factor * p1))
patch_delta = patch / (rho0 + phonon) - 1
rho_el = K * electrical_shape(t_star)
peak = minimize_scalar(
    lambda T: (rho0 + sum(closed_resistivities(T / Theta, K, rho0))) / T,
    bounds=(3, 100), method="bounded")

nano = 1e9
print(f"electron density (rough input): {density:.2e} m^-3")
print(f"Debye temperature (rough input): {Theta:.0f} K")
print(f"phonon resistivity at {T_room:.0f} K (rough input): {rho_room*nano:.2f} nOhm m")
print(f"residual resistivity (input): {rho0*nano:.3f} nOhm m")
print(f"residual resistance ratio: {(rho_room+rho0)/rho0:.0f}")
print(f"q_D/k_F: {R:.4f};  constant c: {c:.2f}")
print(f"Lorenz number L0: {L0:.4e} W Ohm/K^2")
print(f"coupling resistivity K: {K*nano:.2f} nOhm m")
print(f"low-T limits of A, B, C over K t^3: {a_low:.2f}, {b_low:.1f}, {c_low:.0f}")
print(f"low-T lowering B^2/(A C): {b_low**2/(a_low*c_low):.4f}")
print(f"low-T limit of largest relative deviation: {100*delta_low:.3f} %")
print(f"low-T optimum rho0/(K t^3): {ratio_low:.2f}")
print(f"low-T optimum rho0 over phonon part: {ratio_low/w_low:.3f}")
print(f"low-T law for T*: {Theta*(rho0/(K*ratio_low))**(1/3):.2f} K")
print(f"T* of largest relative deviation: {T_star:.2f} K;  T*/Theta: {t_star:.4f}")
print(f"largest relative deviation: {100*delta_star:.3f} %")
print(f"A, B, C at T*: {A*nano:.4f}, {B*nano:.4f}, {C*nano:.2f} nOhm m")
print(f"L0 T W_ph at T*: {phonon*nano:.5f} nOhm m")
print(f"L0 T times deviation at T*: {extra*nano:.6f} nOhm m")
print(f"L0 T W at T*: {total*nano:.5f} nOhm m")
print(f"W_imp at T*: {rho0/(L0*T_star):.4e} m K/W")
print(f"W_ph at T*: {phonon/(L0*T_star):.4e} m K/W")
print(f"deviation of W at T*: {extra/(L0*T_star):.4e} m K/W")
print(f"W at T*: {total/(L0*T_star):.4e} m K/W")
print(f"conductivity at T*: {kappa:.1f} W/(m K)")
print(f"conductivity by Matthiessen rule: {L0*T_star/(rho0+phonon):.1f} W/(m K)")
print(f"temperature of conductivity peak: {peak.x:.1f} K")
print(f"electrical phonon resistivity at T*: {rho_el*nano:.6f} nOhm m")
print(f"Lorenz ratio L/L0 at T*: {(rho0+rho_el)/total:.4f}")
for T in (5.0, 20.0, 40.0, 100.0, 293.0):
    print(f"relative deviation at {T:.0f} K: {100*closed_deviation(T/Theta,K,rho0):.6f} %")
print("local maxima of deviation, 1 to 1000 K: "
      + "; ".join(f"{T_grid[k]:.1f} K, {100*delta_grid[k]:.2e} %" for k in peaks))
print("zeros of B, 1 to 1000 K: "
      + (", ".join(f"{T:.1f} K" for T in zeros) if zeros else "none"))
for residual in (1.55e-9, 0.5e-9, 0.0155e-9):
    T_here, delta_here, _, _ = best_temperature(residual)
    print(f"rho0 {residual*nano:.4f} nOhm m: T* {T_here:.2f} K, "
          f"deviation {100*delta_here:.3f} %")
print(f"L0 T W_ph at T*, one function: {one_phonon*nano:.5f} nOhm m")
print(f"L0 T W_ph at T*, full equation: {full_phonon*nano:.5f} nOhm m")
print(f"L0 T W at T*, full equation: {full_total*nano:.5f} nOhm m")
print(f"full equation: largest deviation {-100*full_best.fun:.3f} % "
      f"at {full_best.x:.2f} K")
print(f"lattice conductivity, longitudinal branch: {kappa_lattice:.3f} W/(m K)")
print(f"lattice share of conductivity: {100*kappa_lattice/kappa:.4f} %")
print(f"Fermi energy: {EF/e:.2f} eV;  k_B T*/E_F: {thermal_ratio:.2e}")
print(f"thermoelectric correction S^2/L0: {0.75*pi**2*thermal_ratio**2:.1e}")
print(f"electron-electron over impurity rate, scale: {ee_rate/impurity_rate:.1e}")
print(f"umklapp freezing factor, free sphere: {umklapp:.2e}")
print(f"two patches (share {share}, phonon rate ratio {factor:.0f}): "
      f"deviation {100*patch_delta:.3f} %")
print("every check passed")
```

Printed output:

```
electron density (rough input): 8.50e+28 m^-3
Debye temperature (rough input): 330 K
phonon resistivity at 293 K (rough input): 15.50 nOhm m
residual resistivity (input): 0.155 nOhm m
residual resistance ratio: 101
q_D/k_F: 1.2599;  constant c: 791.09
Lorenz number L0: 2.4430e-08 W Ohm/K^2
coupling resistivity K: 47.16 nOhm m
low-T limits of A, B, C over K t^3: 124.43, 2049.8, 179903
low-T lowering B^2/(A C): 0.1877
low-T limit of largest relative deviation: 1.669 %
low-T optimum rho0/(K t^3): 83.59
low-T optimum rho0 over phonon part: 2.721
low-T law for T*: 11.22 K
T* of largest relative deviation: 11.27 K;  T*/Theta: 0.0342
largest relative deviation: 1.678 %
A, B, C at T*: 0.2322, 3.8573, 338.10 nOhm m
L0 T W_ph at T*: 0.05721 nOhm m
L0 T times deviation at T*: 0.003560 nOhm m
L0 T W at T*: 0.21577 nOhm m
W_imp at T*: 5.6296e-04 m K/W
W_ph at T*: 2.0780e-04 m K/W
deviation of W at T*: 1.2931e-05 m K/W
W at T*: 7.8369e-04 m K/W
conductivity at T*: 1276.0 W/(m K)
conductivity by Matthiessen rule: 1297.4 W/(m K)
temperature of conductivity peak: 12.6 K
electrical phonon resistivity at T*: 0.000433 nOhm m
Lorenz ratio L/L0 at T*: 0.7203
relative deviation at 5 K: 0.586879 %
relative deviation at 20 K: 1.005619 %
relative deviation at 40 K: 0.311121 %
relative deviation at 100 K: 0.016744 %
relative deviation at 293 K: 0.000039 %
local maxima of deviation, 1 to 1000 K: 11.3 K, 1.68e+00 %
zeros of B, 1 to 1000 K: none
rho0 1.5500 nOhm m: T* 29.76 K, deviation 1.935 %
rho0 0.5000 nOhm m: T* 17.04 K, deviation 1.696 %
rho0 0.0155 nOhm m: T* 5.21 K, deviation 1.671 %
L0 T W_ph at T*, one function: 0.07059 nOhm m
L0 T W_ph at T*, full equation: 0.04664 nOhm m
L0 T W at T*, full equation: 0.21386 nOhm m
full equation: largest deviation 7.233 % at 15.37 K
lattice conductivity, longitudinal branch: 0.275 W/(m K)
lattice share of conductivity: 0.0216 %
Fermi energy: 7.05 eV;  k_B T*/E_F: 1.38e-04
thermoelectric correction S^2/L0: 1.4e-07
electron-electron over impurity rate, scale: 5.5e-04
umklapp freezing factor, free sphere: 6.60e-03
two patches (share 0.2, phonon rate ratio 2): deviation 1.350 %
every check passed
```
